**Gap bound on the localization length, with local and nonlocal potentials**

The program tests the bound $\lambda^2\le(\hbar^2/2m+K)/E_{\rm gap}$. Here $\lambda^2$ is the ground-state variance of the summed electron positions per electron, $E_{\rm gap}$ is the lowest dipole-active excitation energy (the smallest direct gap in a crystal), and $K$ is the contribution of a nonlocal potential to the f-sum rule. For a one-dimensional crystal it asserts that the real-space Wannier spread equals the zone-averaged quantum metric, that $K$ from the real-space kernel agrees with $K$ from $k$ derivatives, and that the sum rule holds both on average and, with the band curvature, at each $k$. The local crystal gap is compared with Mathieu characteristic values. Further assertions cover an oscillator with a projector, a valence level with its core excluded, Hartree–Fock exchange and two interacting electrons. The output shows that an attractive projector of strength 0.6 hartree puts $\lambda^2$ 57% above the local bound, while it stays at 97% of the corrected one. With a repulsive projector of 0.3 hartree the local bound holds but is loose, and $\lambda^2$ is 94% of the corrected bound.

## Check in Python

```python
# Result under test (Hartree atomic units, hbar^2/2m = 1/2):
#   lambda^2 <= (1/2 + K) / E_gap
# lambda^2 : ground-state variance of X = sum of x_i, per electron
# E_gap    : lowest dipole-active excitation energy (direct gap in a crystal)
# K        : -(1/2N) sum rho(x',x) (x-x')^2 V_nl(x,x'), zero if V is local
import numpy as np
from scipy import constants as const
from scipy.special import mathieu_a, mathieu_b

# ---------- one-dimensional crystal, lowest band filled, spinless ----------
period, depth, width = 6.0, 1.0, 1.0
n_k, m_max = 40, 15
G0 = 2 * np.pi / period
m = np.arange(-m_max, m_max + 1)
k_mesh = G0 * (np.arange(n_k) - n_k // 2) / n_k
length = n_k * period
dx_cell = 0.1
x_cell = -length / 2 + dx_cell * np.arange(int(round(length / dx_cell)))
beta = np.exp(-x_cell**2 / (2 * width**2)) / (np.pi**0.25 * np.sqrt(width))


def crystal(strength):
    """Band quantities for a Gaussian projector of given strength per cell."""
    lower, gaps, metric, fsum, half_d2h, k_recip = [], [], [], [], [], []
    wannier = np.zeros(len(x_cell), complex)
    k_real = 0.0
    for k in k_mesh:
        q = k + G0 * m
        b = np.sqrt(2 * np.sqrt(np.pi) * width) * np.exp(-(q * width)**2 / 2)
        b1 = -q * width**2 * b
        b2 = (q**2 * width**4 - width**2) * b
        pre = strength / period
        h = np.diag(q**2 / 2 + depth) + pre * np.outer(b, b)
        h -= depth / 2 * (np.eye(len(m), k=1) + np.eye(len(m), k=-1))
        dh = np.diag(q) + pre * (np.outer(b1, b) + np.outer(b, b1))
        d2v = pre * (np.outer(b2, b) + 2 * np.outer(b1, b1) + np.outer(b, b2))
        e, c = np.linalg.eigh(h)
        v = c[:, 0] * np.sign(c[:, 0].sum())   # Bloch function positive at x=0
        de = e[1:] - e[0]
        strength_k = (c[:, 1:].T @ dh @ v)**2
        lower.append(e[0])
        gaps.append(de[0])
        metric.append(np.sum(strength_k / de**2))
        fsum.append(np.sum(strength_k / de))
        k_recip.append(0.5 * v @ d2v @ v)
        half_d2h.append(0.5 + k_recip[-1])
        psi = np.exp(1j * np.outer(x_cell, q)) @ v / np.sqrt(length)
        wannier += psi / np.sqrt(n_k)
        p0, p1, p2 = [np.sum(beta * x_cell**j * psi) * dx_cell
                      for j in range(3)]
        k_real -= strength * ((np.conj(p0) * p2).real - abs(p1)**2)
    density = abs(wannier)**2 * dx_cell
    assert abs(density.sum() - 1) < 1e-9
    mean = np.sum(x_cell * density)
    lam2 = np.sum(x_cell**2 * density) - mean**2
    # metric formula against the real-space spread of the Wannier function
    assert abs(lam2 - np.mean(metric)) < 1e-6
    # nonlocal term: real-space kernel against derivatives in k
    assert abs(k_real - np.mean(k_recip)) < 1e-7
    # sum rule, averaged over the zone
    assert abs(np.mean(fsum) - 0.5 - k_real) < 1e-6
    # sum rule at each k needs the band curvature
    R = np.fft.fftfreq(n_k) * length
    curvature = np.fft.ifft(-R**2 * np.fft.fft(lower)).real
    error = np.array(fsum) - np.array(half_d2h) + curvature / 2
    assert np.max(abs(error)) < 1e-5
    gap = min(gaps)
    return dict(gap=gap, lam2=lam2, K=k_real, mean_e=np.mean(fsum) / lam2,
                local=0.5 / gap, full=(0.5 + k_real) / gap,
                curv=np.max(abs(curvature)) / 2)


strengths = (0.0, -0.6, 0.3)
runs = [crystal(s) for s in strengths]
for r in runs:
    assert r['lam2'] <= r['full']
assert runs[1]['K'] > 0 and runs[1]['lam2'] > runs[1]['local']
assert runs[2]['K'] < 0 and runs[2]['full'] < runs[2]['local']
q_mathieu = 4 * depth / G0**2
gap_mathieu = (mathieu_a(1, q_mathieu) - mathieu_b(1, q_mathieu)) * G0**2 / 8
assert abs(gap_mathieu - runs[0]['gap']) < 1e-6


# ---------- finite systems on a sinc grid ----------
def kinetic(n, dx):
    d = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(d == 0, 1, d)
    t = (-1.0)**abs(d) / (dx * safe)**2
    t[d == 0] = np.pi**2 / (6 * dx**2)
    return t


def kernel_term(rho, v_nl, x):
    return -0.5 * np.sum(rho * v_nl * np.subtract.outer(x, x)**2)


n_grid, dx = 81, 0.2
x = dx * (np.arange(n_grid) - n_grid // 2)
T = kinetic(n_grid, dx)

# oscillator whose ground state is lowered by a projector
shift = 0.5
phi = np.exp(-x**2 / 2)
phi /= np.linalg.norm(phi)
v_proj = -shift * np.outer(phi, phi)
e_o, c_o = np.linalg.eigh(T + np.diag(x**2 / 2) + v_proj)
g_o = c_o[:, 0]
lam2_o = g_o**2 @ x**2 - (g_o**2 @ x)**2
gap_o = e_o[1] - e_o[0]
K_o = kernel_term(np.outer(g_o, g_o), v_proj, x)
assert abs(gap_o - 1 - shift) < 1e-8 and abs(K_o - shift / 2) < 1e-8
assert abs(lam2_o - (0.5 + K_o) / gap_o) < 1e-8
assert abs(lam2_o / (0.5 / gap_o) - 1 - shift) < 1e-8

# quartic well: lowest state as core, next as valence, local potential
trap = x**4 / 4
e_q, c_q = np.linalg.eigh(T + np.diag(trap))
dip = c_q.T @ (x[:, None] * c_q)
valence_f = np.sum((e_q[2:] - e_q[1]) * dip[2:, 1]**2)
valence_s = np.sum(dip[2:, 1]**2)
core_term = (e_q[1] - e_q[0]) * dip[0, 1]**2
gap_v = e_q[2] - e_q[1]
assert abs(valence_f - 0.5 - core_term) < 1e-7
assert 0.5 / gap_v < valence_s <= (0.5 + core_term) / gap_v

# Hartree-Fock, two parallel-spin electrons in the quartic well
repulsion = 1 / np.sqrt(np.subtract.outer(x, x)**2 + 1)
P = c_q[:, :2] @ c_q[:, :2].T
for _ in range(150):
    fock = T + np.diag(trap + repulsion @ np.diag(P)) - P * repulsion
    e_f, c_f = np.linalg.eigh(fock)
    P_new = c_f[:, :2] @ c_f[:, :2].T
    change = np.max(abs(P_new - P))
    P = 0.5 * (P + P_new)
assert change < 1e-9
d_f = c_f[:, 2:].T @ (x[:, None] * c_f[:, :2])
f_f = np.sum((e_f[2:, None] - e_f[None, :2]) * d_f**2) / 2
lam2_f = np.sum(d_f**2) / 2
K_f = kernel_term(P, -P * repulsion, x) / 2
gap_f = e_f[2] - e_f[1]
assert K_f > 0 and abs(f_f - 0.5 - K_f) < 1e-7
assert lam2_f <= (0.5 + K_f) / gap_f

# two interacting electrons, exact diagonalization, spin singlet ground state
n2, dx2 = 32, 0.3
y = dx2 * (np.arange(n2) - (n2 - 1) / 2)
T2, one = kinetic(n2, dx2), np.eye(n2)
y1, y2 = [a.ravel() for a in np.meshgrid(y, y, indexing='ij')]
pot = (y1**4 + y2**4) / 4 + 1 / np.sqrt((y1 - y2)**2 + 1)
e_i, c_i = np.linalg.eigh(np.kron(T2, one) + np.kron(one, T2) + np.diag(pot))
X = y1 + y2
g_i = c_i[:, 0]
X_n0 = c_i.T @ (X * g_i)
f_i = np.sum((e_i - e_i[0]) * X_n0**2) / 2
lam2_i = (g_i**2 @ X**2 - (g_i**2 @ X)**2) / 2
active = np.where(X_n0[1:]**2 > 1e-8)[0][0] + 1
gap_i = e_i[active] - e_i[0]
assert abs(f_i - 0.5) < 1e-6
assert abs(lam2_i - np.sum(X_n0[1:]**2) / 2) < 1e-8
assert lam2_i <= 0.5 / gap_i

# ---------- output ----------
print(f"crystal: period {period} bohr, V0 {depth} hartree, "
      f"projector width {width} bohr, {n_k} k points")
print(f"local crystal gap from Mathieu values: {gap_mathieu:.5f} hartree")
for s, r in zip(strengths, runs):
    print(f"crystal with projector strength D = {s:+.1f} hartree")
    print(f"  smallest direct gap        {r['gap']:.5f} hartree")
    print(f"  lambda^2 (Wannier spread)  {r['lam2']:.5f} bohr^2")
    print(f"  K                          {r['K']:+.5f} hartree bohr^2")
    print(f"  mean excitation energy     {r['mean_e']:.5f} hartree")
    print(f"  local bound 1/(2 gap)      {r['local']:.5f} bohr^2")
    print(f"  corrected bound            {r['full']:.5f} bohr^2")
    print(f"  lambda^2 / local bound     {r['lam2'] / r['local']:.4f}")
    print(f"  lambda^2 / corrected bound {r['lam2'] / r['full']:.4f}")
    print(f"  largest |curvature|/2      {r['curv']:.5f} hartree bohr^2")
print(f"oscillator, shift S = {shift} hartree: gap {gap_o:.4f} hartree, "
      f"K {K_o:.4f} hartree bohr^2")
print(f"  lambda^2 {lam2_o:.4f}, local bound {0.5 / gap_o:.4f}, "
      f"corrected {(0.5 + K_o) / gap_o:.4f} bohr^2")
print(f"core excluded, well x^4/4: gap {gap_v:.4f} hartree, "
      f"core term {core_term:.4f} hartree bohr^2")
print(f"  valence-to-empty sum {valence_s:.4f}, local bound "
      f"{0.5 / gap_v:.4f}, corrected {(0.5 + core_term) / gap_v:.4f} bohr^2")
print(f"Hartree-Fock, 2 parallel spins: gap {gap_f:.4f} hartree, "
      f"K {K_f:.4f} hartree bohr^2")
print(f"  lambda^2 {lam2_f:.4f}, local bound {0.5 / gap_f:.4f}, "
      f"corrected {(0.5 + K_f) / gap_f:.4f} bohr^2")
print(f"interacting singlet pair: dipole-active gap {gap_i:.4f} hartree, "
      f"f-sum per electron {f_i:.6f} hartree bohr^2")
print(f"  lambda^2 {lam2_i:.5f}, local bound {0.5 / gap_i:.5f} bohr^2")
prefactor = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
print(f"hbar^2/2m = {prefactor:.4f} eV angstrom^2")
for gap_ev in (1.0, 5.0, 10.0):
    print(f"  gap {gap_ev:4.1f} eV: largest lambda from local bound "
          f"{np.sqrt(prefactor / gap_ev):.3f} angstrom")
print("all tests passed")
```

Output:

```
crystal: period 6.0 bohr, V0 1.0 hartree, projector width 1.0 bohr, 40 k points
local crystal gap from Mathieu values: 0.84373 hartree
crystal with projector strength D = +0.0 hartree
  smallest direct gap        0.84373 hartree
  lambda^2 (Wannier spread)  0.56609 bohr^2
  K                          +0.00000 hartree bohr^2
  mean excitation energy     0.88325 hartree
  local bound 1/(2 gap)      0.59261 bohr^2
  corrected bound            0.59261 bohr^2
  lambda^2 / local bound     0.9553
  lambda^2 / corrected bound 0.9553
  largest |curvature|/2      0.03551 hartree bohr^2
crystal with projector strength D = -0.6 hartree
  smallest direct gap        1.44308 hartree
  lambda^2 (Wannier spread)  0.54500 bohr^2
  K                          +0.31168 hartree bohr^2
  mean excitation energy     1.48931 hartree
  local bound 1/(2 gap)      0.34648 bohr^2
  corrected bound            0.56246 bohr^2
  lambda^2 / local bound     1.5730
  lambda^2 / corrected bound 0.9690
  largest |curvature|/2      0.03035 hartree bohr^2
crystal with projector strength D = +0.3 hartree
  smallest direct gap        0.54420 hartree
  lambda^2 (Wannier spread)  0.58699 bohr^2
  K                          -0.15999 hartree bohr^2
  mean excitation energy     0.57925 hartree
  local bound 1/(2 gap)      0.91877 bohr^2
  corrected bound            0.62479 bohr^2
  lambda^2 / local bound     0.6389
  lambda^2 / corrected bound 0.9395
  largest |curvature|/2      0.04227 hartree bohr^2
oscillator, shift S = 0.5 hartree: gap 1.5000 hartree, K 0.2500 hartree bohr^2
  lambda^2 0.5000, local bound 0.3333, corrected 0.5000 bohr^2
core excluded, well x^4/4: gap 1.4509 hartree, core term 0.4944 hartree bohr^2
  valence-to-empty sum 0.6812, local bound 0.3446, corrected 0.6854 bohr^2
Hartree-Fock, 2 parallel spins: gap 2.0458 hartree, K 0.1845 hartree bohr^2
  lambda^2 0.3306, local bound 0.2444, corrected 0.3346 bohr^2
interacting singlet pair: dipole-active gap 1.1241 hartree, f-sum per electron 0.500000 hartree bohr^2
  lambda^2 0.44001, local bound 0.44481 bohr^2
hbar^2/2m = 3.8100 eV angstrom^2
  gap  1.0 eV: largest lambda from local bound 1.952 angstrom
  gap  5.0 eV: largest lambda from local bound 0.873 angstrom
  gap 10.0 eV: largest lambda from local bound 0.617 angstrom
all tests passed
```
